# Oxide-thickness fluctuations and the slope of column-percolation breakdown: a numerical check

```python
"""
Result under test: a column of n oxide cells, each defective with probability
lam, conducts with probability lam**n. With this law continued to non-integer
n, as is assumed here, and for Gaussian n (mean n0, variance s^2),
the cumulative hazard H = -ln(1-F) of N independent columns obeys
    ln H = ln N + n0*x + s^2*x^2/2,     x = ln(lam) < 0,
so the slope d(ln H)/dx is n0 - s^2*|x|: the loss is proportional to s^2.
Extensions: K = alpha*gamma*E0 describes the higher field in thin spots at
constant voltage, m the number of next cells open to a path in each layer,
and P the number of patches of independent thickness in one device.
W = ln H is the ordinate of a Weibull plot; lam grows as time**alpha.
"""
import numpy as np
from scipy.optimize import brentq

# Model parameters, in the rough regime of a thin SiO2 gate oxide under stress
thickness_nm, cell_nm, sigma_nm = 5.0, 1.0, 0.2
area_um2, field_MV_cm = 100.0, 10.0
alpha, gamma_cm_MV = 0.5, 2.5
patch_nm, m_neighbours = 10.0, 9
n0 = thickness_nm / cell_nm
s = sigma_nm / cell_nm
N = area_um2 * 1e6 / cell_nm**2
K_field = alpha * gamma_cm_MV * field_MV_cm
W63 = 0.0
Wppm = np.log(-np.log1p(-1e-6))


def gaussian_nodes(width):
    n = np.linspace(n0 - 12 * width, n0 + 12 * width, 4001)
    w = np.exp(-0.5 * ((n - n0) / width) ** 2)
    return n, w / w.sum()


def uniform_nodes(width):
    edges = np.linspace(-1, 1, 4001) * np.sqrt(3) * width
    n = n0 + 0.5 * (edges[1:] + edges[:-1])
    return n, np.full(n.size, 1 / n.size)


def weibit(x, nodes, K=0.0, m=1, P=None):
    """W from the population-averaged survival, summed over thickness."""
    n, w = nodes
    P = N if P is None else P
    ln_local = np.minimum(x + K * (n0 / n - 1), 0.0)
    h = np.exp(n * ln_local + (n - 1) * np.log(m))
    h = np.minimum(h, 1 - 1e-15)
    patch_failure = np.sum(w * -np.expm1((N / P) * np.log1p(-h)))
    return np.log(-P * np.log1p(-patch_failure))


def numeric_slope(x, nodes, **kw):
    d = 1e-4
    return (weibit(x + d, nodes, **kw) - weibit(x - d, nodes, **kw)) / (2 * d)


def numeric_at_level(W, nodes, **kw):
    x = brentq(lambda q: weibit(q, nodes, **kw) - W, -12.0, -3.3, xtol=1e-12)
    return x, numeric_slope(x, nodes, **kw)


def formula_at_level(W, width, K=0.0, m=1, columns=N):
    """Closed form for x and the slope at a given failure level."""
    S = np.sqrt(n0**2 + 2 * width**2
                * (W - np.log(columns) + np.log(m) - n0 * K))
    return (S - n0) / width**2 + K - np.log(m), S


gauss = gaussian_nodes(s)

# Slope and position on the Weibull plot, uniform defect probability
uniform_lam = {}
for name, W in (("63%", W63), ("1 ppm", Wppm)):
    x_num, S_num = numeric_at_level(W, gauss)
    x_for, S_for = formula_at_level(W, s)
    assert abs(x_num - x_for) < 1e-6 and abs(S_num - S_for) < 1e-6
    assert abs(S_num - (n0 - s**2 * abs(x_num))) < 1e-6
    uniform_lam[name] = (x_num, S_num)
x63, S63 = uniform_lam["63%"]
xppm, Sppm = uniform_lam["1 ppm"]

# Loss at fixed defect probability scales with the variance
scaling = []
for width in (0.1, 0.2, 0.3):
    loss = n0 - numeric_slope(x63, gaussian_nodes(width))
    assert abs(loss / width**2 - abs(x63)) < 1e-4
    scaling.append((width * cell_nm, loss))
# A flat distribution has the same leading term for small width
small = 0.03
loss_flat = n0 - numeric_slope(x63, uniform_nodes(small))
assert abs(loss_flat / small**2 / abs(x63) - 1) < 0.01

# Slope is the hazard-weighted mean number of cells
n, w = gauss
tilt = w * np.exp(n * x63)
tilt /= tilt.sum()
mean_tilt = np.sum(tilt * n)
width_tilt = np.sqrt(np.sum(tilt * (n - mean_tilt) ** 2))
assert abs(mean_tilt - S63) < 1e-6 and abs(width_tilt - s) < 1e-6

# Constant voltage: local defect probability capped at one in the quadrature
volt = {}
for name, W in (("63%", W63), ("1 ppm", Wppm)):
    x_num, S_num = numeric_at_level(W, gauss, K=K_field)
    x_for, S_for = formula_at_level(W, s, K=K_field)
    assert abs(S_num - S_for) < 5e-3 and abs(x_num - x_for) < 5e-3
    volt[name] = (x_num, S_num)

# Simulation: weakest column of each device, random thickness and threshold
rng = np.random.default_rng(12345)
sim_columns, sim_devices = 1000, 8000
sim_rows = []
for width, K in ((0.4, 0.0), (0.2, 5.0)):
    first = []
    for _ in range(8):
        shape = (sim_devices // 8, sim_columns)
        cells = n0 + width * rng.standard_normal(shape)
        ln_threshold = -rng.exponential(size=shape)
        x_fail = ln_threshold / cells - K * (n0 / cells - 1)
        first.append(x_fail.min(axis=1))
    first = np.concatenate(first)
    for F in (0.1, 0.5, 0.9):
        x_F, _ = formula_at_level(np.log(-np.log1p(-F)), width, K,
                                  columns=sim_columns)
        F_sim = np.mean(first < x_F)
        error = np.sqrt(F * (1 - F) / sim_devices)
        assert abs(F_sim - F) < 4.5 * error
        if F == 0.5:
            F_smooth = -np.expm1(-sim_columns * np.exp(n0 * x_F))
            assert abs(F_sim - F_smooth) > 4.5 * error
            sim_rows.append((width, K, F, F_sim, error, F_smooth))

# Thickness common to a whole device: first correction at low hazard
H_low = 1e-3
x_low, _ = formula_at_level(np.log(H_low), s)
shift_num = weibit(x_low, gauss, P=1) - np.log(H_low)
shift_for = -H_low * np.expm1(s**2 * x_low**2) / 2
assert abs(shift_num / shift_for - 1) < 0.02
patches = area_um2 * 1e6 / patch_nm**2
S_patch = numeric_at_level(W63, gauss, P=patches)[1]
S_device = numeric_at_level(W63, gauss, P=1)[1]
S_device_ppm = numeric_at_level(Wppm, gauss, P=1)[1]
S_patch_volt = numeric_at_level(W63, gauss, K=K_field, P=patches)[1]


# Paths that may step sideways: exact layer-by-layer enumeration on a ring
def strip_failure(L, layers, lam):
    full = (1 << L) - 1
    ones = [bin(r).count("1") for r in range(full + 1)]
    prob = {r: lam**ones[r] * (1 - lam) ** (L - ones[r])
            for r in range(1, full + 1)}
    for _ in range(layers - 1):
        new = dict.fromkeys(prob, 0.0)
        for r, p in prob.items():
            left = ((r << 1) | (r >> (L - 1))) & full
            right = (r >> 1) | ((r & 1) << (L - 1))
            open_cells = r | left | right
            for q in prob:
                if q & ~open_cells == 0:
                    new[q] += (p * lam**ones[q]
                               * (1 - lam) ** (ones[open_cells] - ones[q]))
        prob = new
    return sum(prob.values())


ring, layers, lam_small = 7, 4, 1e-5
path_count = strip_failure(ring, layers, lam_small) / lam_small**layers
path_rule = ring * 3 ** (layers - 1)
assert abs(path_count / path_rule - 1) < 1e-3
x_nb, S_nb = numeric_at_level(W63, gauss, m=m_neighbours)
x_nb_for, S_nb_for = formula_at_level(W63, s, m=m_neighbours)
assert abs(S_nb - S_nb_for) < 1e-5 and abs(x_nb - x_nb_for) < 1e-5

# Other thickness distributions with the same variance
S_flat = numeric_at_level(W63, uniform_nodes(s))[1]
steps = (np.array([n0 - 1, n0, n0 + 1]),
         np.array([s**2 / 2, 1 - s**2, s**2 / 2]))
S_steps = numeric_at_level(W63, steps)[1]


# Lifetime consequences
def life_factor(x, W):
    return np.exp((x - (W - np.log(N)) / n0) / alpha)


def line_overestimate(high, low):
    x_line = high[0] + (Wppm - W63) / high[1]
    return np.exp((x_line - low[0]) / alpha)


print(f"mean thickness {thickness_nm:.1f} nm, cell edge {cell_nm:.1f} nm")
print(f"rms thickness fluctuation {sigma_nm:.2f} nm; s^2 = {s**2:.4f}")
print(f"area {area_um2:.0f} um^2; columns N = {N:.3e}; ln N = {np.log(N):.3f}")
print(f"cells per column n0 = {n0:.2f} (smooth-oxide slope)")
print(f"alpha = {alpha:.2f}; W at 1 ppm = {Wppm:.3f}")
print("-- uniform defect probability --")
for name, W in (("63%", W63), ("1 ppm", Wppm)):
    x, S = uniform_lam[name]
    print(f"{name}: smooth ln lam = {(W - np.log(N)) / n0:.4f}")
    print(f"{name}: rough ln lam = {x:.4f}, lam = {np.exp(x):.3e}")
    print(f"{name}: slope = {S:.4f}, loss = {n0 - S:.4f}")
    print(f"{name}: Weibull slope in time = {alpha * S:.4f}")
    print(f"{name}: life rough/smooth = {life_factor(x, W):.4f}")
print("1 ppm life, straight line from 63% / true = "
      f"{line_overestimate((x63, S63), (xppm, Sppm)):.4f}")
print(f"hazard-weighted thickness at 63% = {mean_tilt * cell_nm:.4f} nm")
print(f"hazard-weighted rms width = {width_tilt * cell_nm:.4f} nm")
for sig, loss in scaling:
    print(f"at 63% ln lam: sigma {sig:.1f} nm gives loss {loss:.4f}")
print("-- simulation, 1000 columns, 8000 devices --")
for width, K, F, F_sim, err, F_smooth in sim_rows:
    print(f"s={width:.1f} K={K:.0f}: F formula {F:.3f}, simulated {F_sim:.4f}"
          f" +- {err:.4f}, smooth {F_smooth:.4f}")
print("-- constant voltage, higher field in thin spots --")
print(f"field {field_MV_cm:.0f} MV/cm, voltage "
      f"{field_MV_cm * thickness_nm * 0.1:.1f} V, "
      f"gamma {gamma_cm_MV:.1f} cm/MV, K = {K_field:.2f}")
for name, W in (("63%", W63), ("1 ppm", Wppm)):
    x, S = volt[name]
    print(f"{name}: ln lam = {x:.3f}, slope = {S:.3f}, loss = {n0 - S:.3f}")
    print(f"{name}: life rough/smooth = {life_factor(x, W):.4f}")
print("1 ppm life, straight line from 63% / true = "
      f"{line_overestimate(volt['63%'], volt['1 ppm']):.3f}")
print("-- other neglected effects, slope at 63%, uniform lam unless stated --")
print(f"{patch_nm:.0f} nm patches (P = {patches:.1e}): {S_patch:.4f}")
print(f"{patch_nm:.0f} nm patches, constant voltage: {S_patch_volt:.3f}")
print(f"thickness common to device: {S_device:.3f}")
print(f"thickness common to device, at 1 ppm: {S_device_ppm:.4f}")
print(f"patch correction to W at H=0.001, P=1: {shift_num:.3e} summed, "
      f"{shift_for:.3e} formula")
print(f"ring path count: {path_count:.3f} enumerated, {path_rule} by rule")
print(f"neighbour paths, overlap ignored, m = {m_neighbours}: ln lam {x_nb:.3f}, "
      f"slope {S_nb:.4f}")
print(f"flat thickness distribution, same variance: {S_flat:.4f}")
print(f"whole-cell steps, same variance: {S_steps:.4f}")
print("OK")
```

Running it gives:

```
mean thickness 5.0 nm, cell edge 1.0 nm
rms thickness fluctuation 0.20 nm; s^2 = 0.0400
area 100 um^2; columns N = 1.000e+08; ln N = 18.421
cells per column n0 = 5.00 (smooth-oxide slope)
alpha = 0.50; W at 1 ppm = -13.816
-- uniform defect probability --
63%: smooth ln lam = -3.6841
63%: rough ln lam = -3.7401, lam = 2.375e-02
63%: slope = 4.8504, loss = 0.1496
63%: Weibull slope in time = 2.4252
63%: life rough/smooth = 0.8941
1 ppm: smooth ln lam = -6.4472
1 ppm: rough ln lam = -6.6227, lam = 1.330e-03
1 ppm: slope = 4.7351, loss = 0.2649
1 ppm: Weibull slope in time = 2.3675
1 ppm: life rough/smooth = 0.7041
1 ppm life, straight line from 63% / true = 1.0709
hazard-weighted thickness at 63% = 4.8504 nm
hazard-weighted rms width = 0.2000 nm
at 63% ln lam: sigma 0.1 nm gives loss 0.0374
at 63% ln lam: sigma 0.2 nm gives loss 0.1496
at 63% ln lam: sigma 0.3 nm gives loss 0.3366
-- simulation, 1000 columns, 8000 devices --
s=0.4 K=0: F formula 0.500, simulated 0.5041 +- 0.0056, smooth 0.4403
s=0.2 K=5: F formula 0.500, simulated 0.4979 +- 0.0056, smooth 0.2500
-- constant voltage, higher field in thin spots --
field 10 MV/cm, voltage 5.0 V, gamma 2.5 cm/MV, K = 12.50
63%: ln lam = -4.894, slope = 4.304, loss = 0.696
63%: life rough/smooth = 0.0889
1 ppm: ln lam = -8.154, slope = 4.174, loss = 0.826
1 ppm: life rough/smooth = 0.0330
1 ppm life, straight line from 63% / true = 1.103
-- other neglected effects, slope at 63%, uniform lam unless stated --
10 nm patches (P = 1.0e+06): 4.8504
10 nm patches, constant voltage: 4.269
thickness common to device: 4.007
thickness common to device, at 1 ppm: 4.7351
patch correction to W at H=0.001, P=1: -9.556e-04 summed, -9.581e-04 formula
ring path count: 188.994 enumerated, 189 by rule
neighbour paths, overlap ignored, m = 9: ln lam -5.485, slope 4.8685
flat thickness distribution, same variance: 4.8649
whole-cell steps, same variance: 4.5160
OK
```
